# How Far a 10 MV/cm Field Shifts the MgO Sublattices: test program

```python
# Result under test: a macroscopic field E inside MgO shifts the Mg sublattice
# relative to the O sublattice by u = Z e E / (mu w^2).
# Z: Born charge number; mu: reduced mass; w: transverse optical angular
# frequency at zero macroscopic field; V: volume of one MgO formula unit.
# Independent roads: self-consistent point-dipole dynamics, lattice sums,
# energy minimization, level sums and numerical integration.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

e, eps0, hbar = sc.e, sc.epsilon_0, sc.hbar
angstrom = 1e-10

# Inputs; material values are rough typical ones
born, wavenumber, field = 1.96, 400.0, 1e9          # 1, 1/cm, V/m
mass_mg, mass_o = 24.305 * sc.atomic_mass, 15.999 * sc.atomic_mass
lattice, eps_inf = 4.21 * angstrom, 3.0
bulk, temperature, thickness = 160e9, 300.0, 5e-9
barrier, mass_ratio = 3.5 * e, 0.4
eps_sio2, break_sio2 = 3.9, 1e9

# Main estimate
volume, bond = lattice**3 / 4, lattice / 2
mu = mass_mg * mass_o / (mass_mg + mass_o)
omega = 2 * np.pi * sc.c * wavenumber * 100
spring = mu * omega**2
force = born * e * field
shift = force / spring
shift_mg = shift * mass_o / (mass_mg + mass_o)
shift_o = shift * mass_mg / (mass_mg + mass_o)
chi_ion = (born * e)**2 / (eps0 * volume * spring)
eps_static = eps_inf + chi_ion
pol_ion = born * e * shift / volume
pol_el = eps0 * (eps_inf - 1) * field
wavenumber_lo = wavenumber * np.sqrt(eps_static / eps_inf)
assert abs(shift / angstrom - 0.035) < 0.0005

# Integer grid in units of the bond length; odd sites are the other sublattice
n = 20
grid = np.arange(-n, n + 1)
X, Y, Z = np.meshgrid(grid, grid, grid, indexing="ij")
odd = (X + Y + Z) % 2 != 0
even = (~odd) & (X**2 + Y**2 + Z**2 > 0)


def near_dipole_sum(sites, stretch=1.0):
    x, y, z = X[sites] * stretch, Y[sites], Z[sites]
    r2 = x**2 + y**2 + z**2
    keep = r2 < 15.01**2
    return np.sum((3 * x[keep]**2 - r2[keep]) / r2[keep]**2.5)


assert abs(near_dipole_sum(odd)) < 1e-9
assert abs(near_dipole_sum(even)) < 1e-9
assert abs(near_dipole_sum(odd, 1.1)) > 0.01  # cubic symmetry is needed

# Point-dipole crystal with round parameters of its own
ion_charge, short_spring = 1.2 * e, 215.0
alpha_mg = 4 * np.pi * eps0 * 0.1e-30
alpha_o = 4 * np.pi * eps0 * 1.7e-30


def dipole_crystal(u, macro_field):
    """Return relative force and polarization after iterating the dipoles."""
    induced = 0.0
    for _ in range(60):
        local = macro_field + (ion_charge * u + induced) / (3 * eps0 * volume)
        induced = alpha_mg * local + alpha_o * local
    return (-short_spring * u + ion_charge * local,
            (ion_charge * u + induced) / volume)


def motion(t, state):
    # positions in pm, time in fs
    f = dipole_crystal((state[0] - state[1]) * 1e-12, field)[0]
    return [state[2], state[3], f / mass_mg * 1e-18, -f / mass_o * 1e-18]


def turning(t, state):
    return state[2] - state[3]


turning.direction = -1
run = solve_ivp(motion, (0, 150), [0, 0, 0, 0], method="DOP853",
                rtol=1e-10, atol=1e-12, max_step=1.0, events=turning)
times, states = run.t_events[0], run.y_events[0]
assert len(times) == 2
model_omega = 2 * np.pi / ((times[1] - times[0]) * 1e-15)
model_wavenumber = model_omega / (2 * np.pi * sc.c * 100)
probe = 1e-12
model_charge = volume * dipole_crystal(probe, 0)[1] / probe
assert abs(dipole_crystal(0, field)[0] / (model_charge * field) - 1) < 1e-10
model_shift = brentq(lambda u: dipole_crystal(u, field)[0], 0, 1e-10,
                     xtol=1e-22)
model_formula = model_charge * field / (mu * model_omega**2)
assert abs(model_formula / model_shift - 1) < 1e-5
# From rest under a sudden field, the turning point is twice the static shift
assert abs(states[0][0] * 1e-12 / 2 / model_shift
           - mass_o / (mass_mg + mass_o)) < 1e-5
assert abs(-states[0][1] * 1e-12 / 2 / model_shift
           - mass_mg / (mass_mg + mass_o)) < 1e-5
model_inf = 1 + dipole_crystal(0, field)[1] / (eps0 * field)
model_static = 1 + dipole_crystal(model_shift, field)[1] / (eps0 * field)
ionic_formula = model_charge**2 / (eps0 * volume * mu * model_omega**2)
assert abs((model_static - model_inf) / ionic_formula - 1) < 1e-5
# Longitudinal mode: the macroscopic field makes the displacement field zero
field_lo = brentq(lambda F: eps0 * F + dipole_crystal(probe, F)[1],
                  -1e11, 1e11, xtol=1e-3)
spring_lo = -dipole_crystal(probe, field_lo)[0] / probe
assert abs(spring_lo / (mu * model_omega**2)
           / (model_static / model_inf) - 1) < 1e-5

# Rigid-ion model for anharmonicity, in eV and angstrom
d = bond / angstrom
coulomb = born**2 * e / (4 * np.pi * eps0 * angstrom)
k_ev = spring * angstrom**2 / e
drive = born * field * angstrom


def madelung(size):
    g = np.arange(-size, size + 1)
    x, y, z = np.meshgrid(g, g, g, indexing="ij")
    r = np.sqrt(x**2 + y**2 + z**2)
    weight = np.ones(r.shape)
    for axis in (x, y, z):
        weight[np.abs(axis) == size] *= 0.5
    sign = np.where((x + y + z) % 2 == 0, -1.0, 1.0)
    ok = r > 0
    return np.sum(weight[ok] * sign[ok] / r[ok])


mad = madelung(10)
assert abs(mad - madelung(8)) < 1e-3
slope = mad * coulomb / (6 * d**2)
lorentz = 4 * np.pi * coulomb / (3 * 2 * d**3)
decay = 2 * slope / (k_ev + lorentz + 4 * slope / d)
inside = odd & (X**2 + Y**2 + Z**2 < 19.01**2)
x, y, z = X[inside], Y[inside], Z[inside]
r = np.sqrt(x**2 + y**2 + z**2)
c2 = (x / r)**2
quartic = np.sum((35 * c2**2 - 30 * c2 + 3) / 8 / r**5)
step = 0.05
direct = np.sum(1 / np.sqrt((x - step)**2 + y**2 + z**2) - 1 / r)
assert abs(direct / (quartic * step**4) - 1) < 0.01


def repulsion_slope(distance):
    return -slope * np.exp(-(distance - d) / decay)


def restoring(u):
    side = np.hypot(d, u)
    return (-repulsion_slope(d - u) + repulsion_slope(d + u)
            + 4 * repulsion_slope(side) * u / side - lorentz * u
            - 4 * coulomb * quartic / d**5 * u**3)


assert abs(restoring(1e-4) / (k_ev * 1e-4) - 1) < 1e-4
shift_anh = brentq(lambda u: restoring(u) - drive, 0, 0.2)
change_anh = shift_anh / (shift / angstrom) - 1
model_bulk = ((-2 * mad * coulomb / d**3 + 6 * slope / decay)
              / (18 * d) * e / angstrom**3)


# Volume strain induced by the field, with the cell kept cubic
def spring_at(distance):
    s = -repulsion_slope(distance)
    return 2 * s / decay - 4 * s / distance - lorentz * (d / distance)**3


h = 1e-4
gruneisen = -(np.log(spring_at(d * (1 + h)))
              - np.log(spring_at(d * (1 - h)))) / (12 * h)
bulk_ev = bulk * angstrom**3 / e


def strain_energy(eta):
    return (bulk_ev * d**3 * eta**2
            - drive**2 / (2 * spring_at(d * (1 + eta)**(1 / 3))))


strain = minimize_scalar(strain_energy, bounds=(0, 0.01), method="bounded",
                         options={"xatol": 1e-10}).x
strain_formula = gruneisen * eps0 * chi_ion * field**2 / bulk
assert abs(strain / strain_formula - 1) < 0.05
change_strain = k_ev / spring_at(d * (1 + strain)**(1 / 3)) - 1
pressure = eps0 * eps_static * field**2 / 2
change_pressure = 2 * gruneisen * pressure / bulk

# Thermal and zero-point motion of one Einstein oscillator
ratio = hbar * omega / (sc.k * temperature)
rms = np.sqrt(hbar / (2 * mu * omega) / np.tanh(ratio / 2))
rms_zero = np.sqrt(hbar / (2 * mu * omega))
levels = np.arange(200)
prob = np.exp(-ratio * levels)
prob /= prob.sum()
rms_sum = np.sqrt(np.sum(prob * (levels + 0.5)) * hbar / (mu * omega))
assert abs(rms / rms_sum - 1) < 1e-10

# Tunnelling through the triangular barrier, with a parabolic mass in the gap
# and without image lowering
m_tunnel = mass_ratio * sc.m_e
exponent = (4 * np.sqrt(2 * m_tunnel) * barrier**1.5
            / (3 * hbar * e * field))
current = (e**3 * field**2 / (8 * np.pi * sc.h * barrier * mass_ratio)
           * np.exp(-exponent))


def supply(w):  # w: depth of the normal energy below the Fermi level, in eV
    height = barrier + w * e
    action = quad(lambda s: 2 * np.sqrt(2 * m_tunnel * height * (1 - s))
                  / hbar * height / (e * field), 0, 1)[0]
    return w * np.exp(-(action - exponent))


integral = quad(supply, 0, 3, epsabs=1e-10)[0] * e**2
current_num = (e * sc.m_e / (2 * np.pi**2 * hbar**3)
               * integral * np.exp(-exponent))
assert abs(current / current_num - 1) < 0.06  # leading order in energy
assert field * thickness * e > barrier        # barrier is truly triangular

# Continuity of the normal displacement field in a stack
field_sio2 = field * eps_static / eps_sio2
field_limit = break_sio2 * eps_sio2 / eps_static
shift_limit = shift * field_limit / field


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Born charge number", born, 2)
show("TO wavenumber", wavenumber, 0, "1/cm")
show("Field inside MgO", field / 1e8, 1, "MV/cm")
show("Mg mass", mass_mg / sc.atomic_mass, 3, "u")
show("O mass", mass_o / sc.atomic_mass, 3, "u")
show("Lattice constant (rough)", lattice / angstrom, 2, "angstrom")
show("Electronic permittivity (rough)", eps_inf, 1)
show("Film thickness", thickness * 1e9, 1, "nm")
show("Film voltage", field * thickness, 1, "V")
show("Reduced mass", mu / sc.atomic_mass, 3, "u")
print(f"Reduced mass in SI: {mu:.4e} kg")
print(f"TO angular frequency: {omega:.4e} rad/s")
show("Force constant", spring, 2, "N/m")
print(f"Force per ion: {force:.4e} N")
print(f"Relative shift in SI: {shift:.4e} m")
show("Relative shift", shift / angstrom, 4, "angstrom")
show("Mg share along field", shift_mg / angstrom, 4, "angstrom")
show("O share against field", shift_o / angstrom, 4, "angstrom")
show("Mg-O distance", d, 3, "angstrom")
show("Shift / Mg-O distance", 100 * shift / bond, 2, "%")
show("Formula-unit volume", volume * 1e30, 2, "angstrom^3")
show("Ionic polarization", pol_ion * 100, 2, "uC/cm2")
show("Electronic polarization", pol_el * 100, 2, "uC/cm2")
show("Ionic part of permittivity", chi_ion, 2)
show("Static permittivity", eps_static, 2)
show("LO wavenumber", wavenumber_lo, 0, "1/cm")
show("Wrong: extra Lorentz factor", shift * (eps_static + 2) / 3 * 1e10, 4,
     "angstrom")
show("Wrong: LO frequency", shift * eps_inf / eps_static * 1e10, 4, "angstrom")
show("Shift if field is external", shift / eps_static * 1e10, 4, "angstrom")
show("Dipole model: bare ion charge", ion_charge / e, 2, "e")
show("Dipole model: short-range spring", short_spring, 1, "N/m")
show("Dipole model: Born charge", model_charge / e, 3, "e")
show("Dipole model: TO wavenumber", model_wavenumber, 1, "1/cm")
show("Dipole model: shift solved", model_shift * 1e10, 5, "angstrom")
show("Dipole model: shift by formula", model_formula * 1e10, 5, "angstrom")
show("Repulsion decay length", decay, 3, "angstrom")
show("Rigid-ion bulk modulus", model_bulk / 1e9, 0, "GPa")
show("Input bulk modulus (rough)", bulk / 1e9, 0, "GPa")
show("Anharmonic change of shift, field along bond", 100 * change_anh, 2, "%")
show("Model TO Gruneisen parameter", gruneisen, 2)
show("Field-induced volume strain", 100 * strain, 3, "%")
show("Strain change of shift, cell kept cubic", 100 * change_strain, 2, "%")
show("Electrode pressure", pressure / 1e6, 1, "MPa")
show("Pressure effect if hydrostatic, size", 100 * change_pressure, 2, "%")
show("Temperature", temperature, 0, "K")
show("Zero-point rms, Einstein", rms_zero / angstrom, 3, "angstrom")
show("Thermal rms, Einstein", rms / angstrom, 3, "angstrom")
show("Tunnel barrier (rough)", barrier / e, 1, "eV")
show("Tunnel mass (rough)", mass_ratio, 1, "m0")
show("Tunnel exponent", exponent, 1)
print(f"Tunnel current density: {current / 1e4:.1e} A/cm2")
show("SiO2 permittivity (rough)", eps_sio2, 1)
show("SiO2 breakdown field (rough)", break_sio2 / 1e8, 0, "MV/cm")
show("SiO2 field in the stack", field_sio2 / 1e8, 1, "MV/cm")
show("MgO field at SiO2 limit", field_limit / 1e8, 1, "MV/cm")
show("Shift at SiO2 limit", shift_limit / angstrom, 4, "angstrom")
print("success")
```

Output:

```
Born charge number: 1.96
TO wavenumber: 400 1/cm
Field inside MgO: 10.0 MV/cm
Mg mass: 24.305 u
O mass: 15.999 u
Lattice constant (rough): 4.21 angstrom
Electronic permittivity (rough): 3.0
Film thickness: 5.0 nm
Film voltage: 5.0 V
Reduced mass: 9.648 u
Reduced mass in SI: 1.6021e-26 kg
TO angular frequency: 7.5346e+13 rad/s
Force constant: 90.95 N/m
Force per ion: 3.1403e-10 N
Relative shift in SI: 3.4527e-12 m
Relative shift: 0.0345 angstrom
Mg share along field: 0.0137 angstrom
O share against field: 0.0208 angstrom
Mg-O distance: 2.105 angstrom
Shift / Mg-O distance: 1.64 %
Formula-unit volume: 18.65 angstrom^3
Ionic polarization: 5.81 uC/cm2
Electronic polarization: 1.77 uC/cm2
Ionic part of permittivity: 6.56
Static permittivity: 9.56
LO wavenumber: 714 1/cm
Wrong: extra Lorentz factor: 0.1331 angstrom
Wrong: LO frequency: 0.0108 angstrom
Shift if field is external: 0.0036 angstrom
Dipole model: bare ion charge: 1.20 e
Dipole model: short-range spring: 215.0 N/m
Dipole model: Born charge: 2.014 e
Dipole model: TO wavenumber: 397.5 1/cm
Dipole model: shift solved: 0.03593 angstrom
Dipole model: shift by formula: 0.03593 angstrom
Repulsion decay length: 0.291 angstrom
Rigid-ion bulk modulus: 230 GPa
Input bulk modulus (rough): 160 GPa
Anharmonic change of shift, field along bond: -0.78 %
Model TO Gruneisen parameter: 2.55
Field-induced volume strain: 0.093 %
Strain change of shift, cell kept cubic: 0.48 %
Electrode pressure: 42.3 MPa
Pressure effect if hydrostatic, size: 0.13 %
Temperature: 300 K
Zero-point rms, Einstein: 0.066 angstrom
Thermal rms, Einstein: 0.077 angstrom
Tunnel barrier (rough): 3.5 eV
Tunnel mass (rough): 0.4 m0
Tunnel exponent: 28.3
Tunnel current density: 5.7e-05 A/cm2
SiO2 permittivity (rough): 3.9
SiO2 breakdown field (rough): 10 MV/cm
SiO2 field in the stack: 24.5 MV/cm
MgO field at SiO2 limit: 4.1 MV/cm
Shift at SiO2 limit: 0.0141 angstrom
success
```
